# Annealing temperature for a 60-second detrapping time constant: test program

```python
# Result under test: charge held behind one barrier E (eV), tried nu times
# per second, decays with tau = exp(E/kT)/nu, so a wanted tau needs
# T = E / (k ln(nu tau)).  k: Boltzmann constant in eV/K, T in kelvin.
# Independent road: integrate the thermal energy distribution above E
# and count the attempts explicitly.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

k = const.k / const.e
barrier = 1.0            # eV
nu = 1e13                # 1/s
target = 60.0            # s
room = 300.0             # K


def anneal_temperature(E, freq, tau):
    return E / (k * np.log(freq * tau))


def time_constant(T):
    return np.exp(barrier / (k * T)) / nu


T0 = anneal_temperature(barrier, nu, target)
kT0 = k * T0


# Energy distribution and attempt counting
def escape_chance(T):
    a = barrier / (k * T)
    return quad(lambda u: np.exp(-u), a, a + 50,
                epsabs=0, epsrel=1e-10)[0]


def log_survival(T, t):
    return nu * t * np.log1p(-escape_chance(T))


T_count = brentq(lambda T: log_survival(T, target) + 1, 250, 450)
assert abs(T_count - T0) < 1e-5
assert abs(T0 - 341) < 0.5

# Sensitivity of the time constant to temperature
slope = -barrier / (k * T0**2)
h = 0.01
slope_fd = (np.log(-log_survival(T0 - h, 1.0))
            - np.log(-log_survival(T0 + h, 1.0))) / (2 * h)
assert abs(slope_fd / slope - 1) < 1e-5

# Temperature that leaves only one percent after the same time
left = 0.01
tau99 = target / np.log(1 / left)
T99 = anneal_temperature(barrier, nu, tau99)
assert abs(np.exp(log_survival(T99, target)) / left - 1) < 1e-5

# Gaussian spread of barriers
spread = 0.03            # eV


def gauss_mean(func):
    return quad(lambda z: func(z) * np.exp(-z * z / 2)
                / np.sqrt(2 * np.pi), -9, 9, limit=200)[0]


def spread_left(t, T):
    return gauss_mean(lambda z: np.exp(
        -t * nu * np.exp(-(barrier + spread * z) / (k * T))))


mean_ratio = np.exp(spread**2 / (2 * kT0**2))
mean_numeric = gauss_mean(lambda z: np.exp(spread * z / kT0))
assert abs(mean_numeric / mean_ratio - 1) < 1e-7
T_spread = brentq(lambda T: spread_left(target, T) - np.exp(-1), 300, 400)

# Attempt frequency growing as T squared, equal to nu at room temperature
T_square = brentq(lambda T: np.log(nu * (T / room)**2 * target)
                  - barrier / (k * T), 250, 450)

# Retrapping: trapped and free populations, free carriers react fast
recaught = 0.5
emit = 1 / target
fast = 1000 * emit
rates = np.array([[-emit, recaught * fast], [emit, -fast]])
slow = -np.max(np.linalg.eigvals(rates).real)
assert abs(slow / (emit * (1 - recaught)) - 1) < 2e-3
T_retrap = anneal_temperature(barrier, nu * (1 - recaught), target)

# Warm-up from room temperature
warm = 10.0              # s


def warm_rate(t):
    return 1 / time_constant(T0 - (T0 - room) * np.exp(-t / warm))


dose = quad(warm_rate, 0, target)[0]
warm_left = np.exp(-dose)
ode = solve_ivp(lambda t, n: -warm_rate(t) * n, (0, target), [1.0],
                rtol=1e-9, atol=1e-11)
assert abs(ode.y[0, -1] - warm_left) < 1e-6
lost_time = target * (1 - dose)

# Field beside the trapped sheet
shift = 1.0              # V, size of threshold shift
thick = 100e-9           # m
eps_r = 3.9
eps = eps_r * const.epsilon_0
field = shift / thick    # V/m
sheet = eps * field / const.e
lowering = np.sqrt(const.e * field / (np.pi * eps))   # eV
top = minimize_scalar(
    lambda r: const.e / (4 * np.pi * eps * r * 1e-9) + field * r * 1e-9,
    bounds=(0.5, 50), method="bounded", options={"xatol": 1e-8})
assert abs(top.fun / lowering - 1) < 1e-8
T_field = anneal_temperature(barrier - lowering, nu, target)

# Thermally assisted tunnelling through a triangular barrier.
# Rough estimate: most of the integral comes from energies with S < 1,
# where exp(-S) is not a reliable transmission, so the true factor may
# even lie below 1, depending on the shape of the barrier edge.
mass_ratio = 0.5
mass = mass_ratio * const.m_e


def tunnel_exponent(e_below):
    return (4 * np.sqrt(2 * mass) * (e_below * const.e)**1.5
            / (3 * const.hbar * const.e * field))


e_test = 0.1             # eV
width = e_test / field
wkb = quad(lambda s: 2 * width * np.sqrt(
    2 * mass * const.e * e_test * max(1 - s, 0.0)) / const.hbar, 0, 1)[0]
assert abs(wkb / tunnel_exponent(e_test) - 1) < 1e-6


def tunnel_factor(T):
    x_max = barrier / (k * T)
    return 1 + quad(lambda x: np.exp(x - tunnel_exponent(x * k * T)),
                    0, x_max, points=[1, 3, 8], limit=200)[0]


T_tunnel = brentq(lambda T: np.log(nu * tunnel_factor(T) * target)
                  - barrier / (k * T), 250, 450)

print(f"Boltzmann constant: {k:.6e} eV/K")
print(f"barrier: {barrier:.2f} eV")
print(f"attempt frequency: {nu:.1e} 1/s")
print(f"wanted time constant: {target:.0f} s")
print(f"nu*tau: {nu * target:.1e}")
print(f"ln(nu*tau): {np.log(nu * target):.4f}")
print(f"annealing temperature: {T0:.2f} K")
print(f"annealing temperature: {T0 - const.zero_Celsius:.1f} deg C")
print(f"same, from counted attempts: {T_count:.2f} K")
print(f"kT at that temperature: {kT0:.5f} eV")
print(f"escape chance per attempt: {escape_chance(T0):.3e}")
print(f"time constant at 341 K: {time_constant(341.0):.2f} s")
print(f"time constant at 300 K: {time_constant(room):.0f} s")
print(f"time constant at 300 K: {time_constant(room) / 3600:.2f} h")
print(f"d ln(tau)/dT: {slope:.4f} 1/K")
print(f"fraction left after 60 s: {np.exp(-1):.4f}")
print(f"tau for 1 % left after 60 s: {tau99:.2f} s")
print(f"temperature for 1 % left after 60 s: {T99:.1f} K")
for E in (0.95, 1.05):
    print(f"T if barrier is {E:.2f} eV: "
          f"{anneal_temperature(E, nu, target):.1f} K")
for f in (1e12, 1e14):
    print(f"T if attempt frequency is {f:.0e} 1/s: "
          f"{anneal_temperature(barrier, f, target):.1f} K")
print(f"barrier spread (standard deviation): {spread:.3f} eV")
print(f"spread: mean tau / single tau: {mean_ratio:.3f}")
print(f"spread: fraction left at 60 s: {spread_left(60, T0):.4f}")
print(f"spread: fraction left at 300 s: {spread_left(300, T0):.4f}")
print(f"single barrier: fraction left at 300 s: {np.exp(-300/target):.4f}")
print(f"spread: T for 1/e left at 60 s: {T_spread:.1f} K")
print(f"T if nu grows as T^2 from 300 K: {T_square:.1f} K")
print(f"recaught fraction: {recaught:.2f}")
print(f"T with retrapping: {T_retrap:.1f} K")
print(f"warm-up time constant: {warm:.0f} s")
print(f"warm-up: fraction left at 60 s: {warm_left:.4f}")
print(f"warm-up: annealing time lost: {lost_time:.1f} s")
print(f"threshold shift (size): {shift:.1f} V")
print(f"insulator thickness: {thick * 1e9:.0f} nm")
print(f"insulator relative permittivity: {eps_r:.1f}")
print(f"trapped sheet density: {sheet * 1e-4:.2e} 1/cm2")
print(f"average field beside sheet, upper estimate: {field * 1e-8:.2f} MV/cm")
print(f"Poole-Frenkel lowering along field: {lowering:.3f} eV")
print(f"distance of barrier top from trap: {top.x:.2f} nm")
print(f"T if all escapes had this full lowering: {T_field:.1f} K")
print(f"tunnelling mass: {mass_ratio:.2f} electron masses")
print(f"direct tunnelling exponent S(E): {tunnel_exponent(barrier):.0f}")
print(f"assisted tunnelling rate factor at T, rough estimate: {tunnel_factor(T0):.2f}")
print(f"T with assisted tunnelling, rough, direction of shift unsure: {T_tunnel:.1f} K")
print("tests ok")
```

It prints:

```
Boltzmann constant: 8.617333e-05 eV/K
barrier: 1.00 eV
attempt frequency: 1.0e+13 1/s
wanted time constant: 60 s
nu*tau: 6.0e+14
ln(nu*tau): 34.0280
annealing temperature: 341.03 K
annealing temperature: 67.9 deg C
same, from counted attempts: 341.03 K
kT at that temperature: 0.02939 eV
escape chance per attempt: 1.667e-15
time constant at 341 K: 60.17 s
time constant at 300 K: 6299 s
time constant at 300 K: 1.75 h
d ln(tau)/dT: -0.0998 1/K
fraction left after 60 s: 0.3679
tau for 1 % left after 60 s: 13.03 s
temperature for 1 % left after 60 s: 357.1 K
T if barrier is 0.95 eV: 324.0 K
T if barrier is 1.05 eV: 358.1 K
T if attempt frequency is 1e+12 1/s: 365.8 K
T if attempt frequency is 1e+14 1/s: 319.4 K
barrier spread (standard deviation): 0.030 eV
spread: mean tau / single tau: 1.684
spread: fraction left at 60 s: 0.3824
spread: fraction left at 300 s: 0.0743
single barrier: fraction left at 300 s: 0.0067
spread: T for 1/e left at 60 s: 341.6 K
T if nu grows as T^2 from 300 K: 338.6 K
recaught fraction: 0.50
T with retrapping: 348.1 K
warm-up time constant: 10 s
warm-up: fraction left at 60 s: 0.5140
warm-up: annealing time lost: 20.1 s
threshold shift (size): 1.0 V
insulator thickness: 100 nm
insulator relative permittivity: 3.9
trapped sheet density: 2.16e+11 1/cm2
average field beside sheet, upper estimate: 0.10 MV/cm
Poole-Frenkel lowering along field: 0.122 eV
distance of barrier top from trap: 6.08 nm
T if all escapes had this full lowering: 299.6 K
tunnelling mass: 0.50 electron masses
direct tunnelling exponent S(E): 483
assisted tunnelling rate factor at T, rough estimate: 1.76
T with assisted tunnelling, rough, direction of shift unsure: 335.4 K
tests ok
```
